# Is intrinsic semiconductor material always the least conducting?: verification in Python

```python
"""Conductivity minimum of a semiconductor with unequal fixed mobilities.

Result under test: at fixed temperature, sigma = q (n mu_n + p mu_p) is least at
    n = n_i sqrt(mu_p/mu_n),  sigma_min = 2 q n_i sqrt(mu_n mu_p),
not at n = p = n_i, unless mu_n = mu_p.
n, p: electron and hole densities; n_i: intrinsic density; mu_n, mu_p: mobilities;
b = mu_n/mu_p; N = net acceptor density (acceptors minus donors) = p - n.
Independent road: Fermi-Dirac integrals, numerical neutrality, numerical minimum.
Lengths are in cm and energies in eV unless a name says SI.
Material inputs are rough typical values in the regime of high-purity germanium.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import roots_genlaguerre

q = const.e
k_eV = const.k / const.e
T0 = 300.0
kT = k_eV * T0
gap0 = 0.66            # eV at 300 K
gap_slope = -4.0e-4    # eV/K
Nc0, Nv0 = 1.0e19, 5.0e18   # effective densities of states, cm^-3
mu_n0, mu_p0 = 3900.0, 1900.0   # cm^2/Vs
a_n, a_p = 1.7, 2.3    # mobility varies as T**(-a)
field = 1.0            # V/cm
thickness = 1.0        # cm
v_sat = 6.0e6          # cm/s
breakdown_field = 1.0e5   # V/cm
surface_charge = 1.0e11   # elementary charges per cm^2 on each face
heat_capacity = 1.7    # J/(cm^3 K)
acceptor_depth = 0.01  # eV
film_doping = 1.0e16   # cm^-3, ordinary epitaxial film
eps_r = 16.0
m_long, m_trans, m_hole = 1.6, 0.08, 0.33   # in electron masses


def intrinsic_density(T):
    gap = gap0 + gap_slope * (T - T0)
    return np.sqrt(Nc0 * Nv0) * (T / T0)**1.5 * np.exp(-gap / (2 * k_eV * T))


n_i = intrinsic_density(T0)
b = mu_n0 / mu_p0

# Fermi-Dirac integral of order 1/2, normalized to exp(eta) for eta << 0
nodes, weights = roots_genlaguerre(40, 0.5)


def fermi_half(eta):
    total = np.sum(weights / (1 + np.exp(eta - nodes)))
    return 2 / np.sqrt(np.pi) * np.exp(eta) * total


def equilibrium(N):
    """Return n, p and (E_c - E_F)/kT for net acceptor density N."""
    def densities(depth):
        return Nc0 * fermi_half(-depth), Nv0 * fermi_half(depth - gap0 / kT)

    def charge(depth):
        n, p = densities(depth)
        return (p - n - N) / n_i
    depth = brentq(charge, 5.0, 20.0, xtol=1e-13, rtol=1e-14)
    return (*densities(depth), depth)


def conductivity(N, mu_n=mu_n0, mu_p=mu_p0):
    n, p, _ = equilibrium(N)
    return q * (n * mu_n + p * mu_p)


def numerical_minimum(mu_n, mu_p):
    res = minimize_scalar(lambda s: conductivity(s * n_i, mu_n, mu_p)
                          / (q * n_i * mu_p),
                          bounds=(-7, 7), method="bounded",
                          options={"xatol": 1e-8})
    return res.x * n_i


# Position, depth, doping and Fermi shift of the minimum
depth_i = equilibrium(0.0)[2]
for mn, mp in [(mu_n0, mu_p0), (mu_p0, mu_n0), (2000., 2000.), (20000., 1000.)]:
    ratio = mn / mp
    N_num = numerical_minimum(mn, mp)
    n_num, p_num, depth_num = equilibrium(N_num)
    assert abs(n_num / n_i - ratio**-0.5) < 1e-4
    assert abs(N_num / n_i - (ratio**0.5 - ratio**-0.5)) < 1e-4
    assert abs(depth_num - depth_i - 0.5 * np.log(ratio)) < 1e-4
    s_num = conductivity(N_num, mn, mp)
    assert abs(s_num / (2 * q * n_i * np.sqrt(mn * mp)) - 1) < 1e-5
    dip = s_num / conductivity(0.0, mn, mp)
    assert abs(dip - 2 * np.sqrt(ratio) / (1 + ratio)) < 1e-5

N_min = numerical_minimum(mu_n0, mu_p0)
n_min, p_min, depth_min = equilibrium(N_min)
sigma_min = conductivity(N_min)
sigma_i = conductivity(0.0)
shift_meV = -1000 * kT * (depth_min - depth_i)

# Slope at the intrinsic point
h = 1e-3 * n_i
slope = (conductivity(h) - conductivity(-h)) / (2 * h)
assert abs(slope / (-q * (mu_n0 - mu_p0) / 2) - 1) < 1e-4

# Second doping at which the conductivity equals the intrinsic one
N_edge = brentq(lambda N: conductivity(N) / sigma_i - 1, N_min, 7 * n_i)
assert abs(N_edge / (n_i * (b - 1 / b)) - 1) < 1e-4

# Shape of the whole curve; total carrier density is least at N = 0
table = []
for N in [-2e13, -1e13, 0.0, 1e13, 2e13, 4e13]:
    n, p, _ = equilibrium(N)
    s = conductivity(N)
    assert abs(s / sigma_min / np.cosh(np.log(n * np.sqrt(b) / n_i)) - 1) < 1e-5
    table.append((N, n, p, s))
assert min(table, key=lambda row: row[1] + row[2])[0] == 0.0


# Temperature dependence of the sample whose doping is N_min
def sigma_at_temperature(T):
    ni = intrinsic_density(T)
    p = N_min / 2 + np.sqrt(N_min**2 / 4 + ni**2)
    return q * (ni**2 / p * mu_n0 * (T / T0)**-a_n + p * mu_p0 * (T / T0)**-a_p)


dT = 0.01
drift = np.log(sigma_at_temperature(T0 + dT)
               / sigma_at_temperature(T0 - dT)) / (2 * dT)
gap_extrapolated = gap0 - gap_slope * T0
drift_formula = (1.5 / T0 + gap_extrapolated / (2 * k_eV * T0**2)
                 - (a_n + a_p) / (2 * T0))
assert abs(drift / drift_formula - 1) < 1e-4
T_rise = brentq(lambda d: sigma_at_temperature(T0 + d) - sigma_i, 0.0, 10.0)

# Four equivalent ellipsoidal valleys give an isotropic inverse mass
axes = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
inverse_mass = np.mean([np.eye(3) / m_trans + (1 / m_long - 1 / m_trans)
                        * np.outer(d, d) for d in axes], axis=0)
assert np.allclose(inverse_mass, np.eye(3) * inverse_mass[0, 0], atol=1e-12)
m_cond = 1 / inverse_mass[0, 0]
assert abs(m_cond - 3 / (1 / m_long + 2 / m_trans)) < 1e-12

# Mobility limited by screened charged centres, Born approximation (SI inside).
# Carriers are counted as fixed centres too, for a cautious estimate.
centres = N_min + n_min + p_min
eps_SI = eps_r * const.epsilon_0
kT_SI = const.k * T0
screen_sq = q**2 * (n_min + p_min) * 1e6 / (eps_SI * kT_SI)   # 1/length^2


def charged_centre_mobility(mass_ratio):
    m = mass_ratio * const.m_e
    x = np.linspace(1e-3, 40, 500)            # kinetic energy / kT
    k_sq = 2 * m * x * kT_SI / const.hbar**2
    speed = np.sqrt(2 * x * kT_SI / m)
    s = np.linspace(np.log(1e-14), np.log(2.0), 2500)
    y = np.exp(s)                             # 1 - cos(scattering angle)
    amp = 2 * m * q**2 / (4 * np.pi * eps_SI * const.hbar**2)
    integrand = (2 * np.pi * y**2 * amp**2
                 / (2 * k_sq[:, None] * y + screen_sq)**2)
    cross_section = np.trapezoid(integrand, s, axis=1) if hasattr(
        np, "trapezoid") else np.trapz(integrand, s, axis=1)
    tau = 1 / (centres * 1e6 * speed * cross_section)
    f = tau * x**1.5 * np.exp(-x)
    mean_tau = 4 / (3 * np.sqrt(np.pi)) * np.sum((f[1:] + f[:-1]) / 2 * np.diff(x))
    numeric = q * mean_tau / m * 1e4
    beta_sq = 24 * m * kT_SI / (const.hbar**2 * screen_sq)
    log_term = np.log(1 + beta_sq) - beta_sq / (1 + beta_sq)
    closed = (128 * np.sqrt(2 * np.pi) * eps_SI**2 * kT_SI**1.5
              / (q**3 * np.sqrt(m) * centres * 1e6 * log_term)) * 1e4
    # closed form freezes a slowly varying logarithm: agreement to a few percent
    assert abs(numeric / closed - 1) < 0.03
    return numeric


mu_cc_n = charged_centre_mobility(m_cond)
mu_cc_p = charged_centre_mobility(m_hole)

# Other neglected effects
degeneracy = 1 - n_min * p_min / n_i**2
EF_above_Ev = gap0 - depth_min * kT
neutral = 1 / (1 + 0.25 * np.exp((EF_above_Ev - acceptor_depth) / kT))
surface = 2 * surface_charge * q * mu_n0 / (thickness * sigma_min)
heating_rate = sigma_min * field**2 / heat_capacity
dip_percent = 100 * (1 - sigma_min / sigma_i)
# The dip must exceed the isothermal corrections for the example to be meaningful.
# The mobility ratios below are not the loss from charged centres: adding the
# scattering rates at each energy before averaging gives a loss of about 0.3 %
# for acoustic-phonon lattice scattering, still far below the dip.
assert max(degeneracy, neutral, surface, mu_n0 / mu_cc_n,
           mu_p0 / mu_cc_p, mu_n0 * field / v_sat) < 0.5 * dip_percent / 100

print("INPUTS (rough, regime of high-purity germanium)")
print(f"temperature {T0:.0f} K, kT = {1000*kT:.2f} meV")
print(f"gap {gap0:.2f} eV, gap slope {1000*gap_slope:.1f} meV/K")
print(f"band densities Nc {Nc0:.1e}, Nv {Nv0:.1e} cm^-3")
print(f"mobilities: electron {mu_n0:.0f}, hole {mu_p0:.0f} cm^2/Vs")
print(f"mobility exponents: electron {a_n}, hole {a_p}")
print(f"field {field:.0f} V/cm, bar thickness {thickness:.0f} cm")
print(f"saturation velocity {v_sat:.0e} cm/s")
print(f"breakdown field {breakdown_field:.0e} V/cm")
print(f"surface charge {surface_charge:.0e} per cm^2 per face")
print(f"heat capacity {heat_capacity} J/(cm^3 K)")
print(f"acceptor depth {1000*acceptor_depth:.0f} meV")
print(f"relative permittivity {eps_r:.0f}")
print(f"masses: long. {m_long}, trans. {m_trans}, hole {m_hole} m_e")
print("RESULTS")
print(f"mobility ratio b = {b:.3f}, sqrt(b) = {np.sqrt(b):.3f}")
print(f"intrinsic density n_i = {n_i:.3e} cm^-3")
print(f"intrinsic conductivity = {1000*sigma_i:.2f} mS/cm")
print(f"minimum conductivity = {1000*sigma_min:.2f} mS/cm")
print(f"ratio minimum/intrinsic = {sigma_min/sigma_i:.4f}")
print(f"dip below intrinsic = {dip_percent:.2f} %")
print(f"n at minimum = {n_min:.3e} cm^-3 = {n_min/n_i:.3f} n_i")
print(f"p at minimum = {p_min:.3e} cm^-3 = {p_min/n_i:.3f} n_i")
print(f"net acceptors at minimum = {N_min:.3e} cm^-3")
print(f"window edge, sigma = intrinsic: N = {N_edge:.3e} cm^-3")
print(f"Fermi level shift from intrinsic = {shift_meV:.2f} meV")
print(f"slope dsigma/dN at N = 0: {slope:.3e} S cm^2")
print("TABLE: N, n, p (1e13 cm^-3), n+p (same), sigma (mS/cm)")
for N, n, p, s in table:
    print(f"{N/1e13:5.1f} {n/1e13:7.3f} {p/1e13:7.3f} "
          f"{(n+p)/1e13:7.3f} {1000*s:7.2f}")
print("NEGLECTED EFFECTS at the minimum")
print(f"degeneracy: relative fall of np = {degeneracy:.1e}")
print(f"Fermi level above valence edge = {EF_above_Ev:.3f} eV")
print(f"neutral acceptor fraction = {neutral:.1e}")
print(f"conductivity mass of electrons = {m_cond:.3f} m_e")
print(f"charged centres counted = {centres:.2e} cm^-3")
print(f"their mobility limit: e {mu_cc_n:.1e}, h {mu_cc_p:.1e} cm^2/Vs")
print(f"input mobility/that limit (not the loss): e {100*mu_n0/mu_cc_n:.3f} %, "
      f"h {100*mu_p0/mu_cc_p:.3f} %")
print(f"electron drift/saturation velocity = {mu_n0*field/v_sat:.1e}")
print(f"field/breakdown field = {field/breakdown_field:.0e}")
print(f"surface conduction, upper bound = {100*surface:.2f} %")
print(f"conductivity drift = {100*drift:.2f} %/K")
print(f"temperature rise that cancels the dip = {T_rise:.2f} K")
print(f"Joule heating without loss = {heating_rate:.4f} K/s")
print(f"time to cancel the dip = {T_rise/heating_rate:.0f} s")
print(f"film with N = {film_doping:.0e} cm^-3: sigma/intrinsic = "
      f"{conductivity(film_doping)/sigma_i:.0f}")
print("OK")
```

Output:

```
INPUTS (rough, regime of high-purity germanium)
temperature 300 K, kT = 25.85 meV
gap 0.66 eV, gap slope -0.4 meV/K
band densities Nc 1.0e+19, Nv 5.0e+18 cm^-3
mobilities: electron 3900, hole 1900 cm^2/Vs
mobility exponents: electron 1.7, hole 2.3
field 1 V/cm, bar thickness 1 cm
saturation velocity 6e+06 cm/s
breakdown field 1e+05 V/cm
surface charge 1e+11 per cm^2 per face
heat capacity 1.7 J/(cm^3 K)
acceptor depth 10 meV
relative permittivity 16
masses: long. 1.6, trans. 0.08, hole 0.33 m_e
RESULTS
mobility ratio b = 2.053, sqrt(b) = 1.433
intrinsic density n_i = 2.022e+13 cm^-3
intrinsic conductivity = 18.79 mS/cm
minimum conductivity = 17.64 mS/cm
ratio minimum/intrinsic = 0.9387
dip below intrinsic = 6.13 %
n at minimum = 1.411e+13 cm^-3 = 0.698 n_i
p at minimum = 2.897e+13 cm^-3 = 1.433 n_i
net acceptors at minimum = 1.485e+13 cm^-3
window edge, sigma = intrinsic: N = 3.165e+13 cm^-3
Fermi level shift from intrinsic = -9.30 meV
slope dsigma/dN at N = 0: -1.602e-16 S cm^2
TABLE: N, n, p (1e13 cm^-3), n+p (same), sigma (mS/cm)
 -2.0   3.256   1.256   4.511   24.16
 -1.0   2.583   1.583   4.165   20.96
  0.0   2.022   2.022   4.044   18.79
  1.0   1.583   2.583   4.165   17.75
  2.0   1.256   3.256   4.511   17.76
  4.0   0.844   4.844   5.688   20.02
NEGLECTED EFFECTS at the minimum
degeneracy: relative fall of np = 2.5e-06
Fermi level above valence edge = 0.312 eV
neutral acceptor fraction = 3.4e-05
conductivity mass of electrons = 0.117 m_e
charged centres counted = 5.79e+13 cm^-3
their mobility limit: e 1.8e+07, h 9.9e+06 cm^2/Vs
input mobility/that limit (not the loss): e 0.022 %, h 0.019 %
electron drift/saturation velocity = 6.5e-04
field/breakdown field = 1e-05
surface conduction, upper bound = 0.71 %
conductivity drift = 4.86 %/K
temperature rise that cancels the dip = 1.30 K
Joule heating without loss = 0.0104 K/s
time to cancel the dip = 125 s
film with N = 1e+16 cm^-3: sigma/intrinsic = 162
OK
```
